# Floor flux from ions reflected by a tilted trench sidewall: verification in Python

```python
"""Floor flux from ions reflected by a tapered trench wall.

Result under test: vertical ions of flux G0 reflected once, specularly, by a
planar wall tilted by angle a from vertical add G0*cos(2a) to the floor strip
0 < x < w, w = H*tan(a)/cos(2a).  H is the wall depth, x the distance from the
floor corner.  The independent road is ray tracing with vector reflection.
Lengths are in nm and energies in eV unless a name says otherwise; the gas
density, collision cross section and free path are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm


def trace(tilt, depth, floor, slope=0.0, rays=200001, gain=1.0):
    """Follow rays through at most one wall reflection.

    slope: sideways/downward velocity, positive toward the left wall.
    gain: outgoing/incoming normal speed at a wall (1 means specular).
    Returns landing x (nan if none), source (0 direct, 1 left, 2 right),
    and the entrance width represented by each ray.
    """
    t = np.tan(tilt)
    opening = floor + 2 * depth * t
    x = -depth * t + opening * (np.arange(rays) + 0.5) / rays
    z = np.full(rays, float(depth))
    vx = np.full(rays, -float(slope))
    vz = np.full(rays, -1.0)
    source = np.zeros(rays, dtype=int)
    landing = np.full(rays, np.nan)
    active = np.ones(rays, dtype=bool)
    for flight in range(2):
        toward_left = vx + vz * t
        toward_right = vx - vz * t
        with np.errstate(divide="ignore", invalid="ignore"):
            time_left = np.where(toward_left < 0,
                                 -(x + z * t) / toward_left, np.inf)
            time_right = np.where(toward_right > 0,
                                  (floor + z * t - x) / toward_right, np.inf)
            time_floor = np.where(vz < 0, -z / vz, np.inf)
        lands = active & (time_floor < np.minimum(time_left, time_right))
        landing[lands] = x[lands] + vx[lands] * time_floor[lands]
        active &= ~lands
        if flight == 0:
            left = active & (time_left < time_right)
            right = active & ~left
            for mask, times, sign, label in (
                    (left, time_left, 1.0, 1), (right, time_right, -1.0, 2)):
                x[mask] += vx[mask] * times[mask]
                z[mask] += vz[mask] * times[mask]
                nx, nz = sign * np.cos(tilt), np.sin(tilt)
                normal_speed = vx[mask] * nx + vz[mask] * nz
                vx[mask] -= (1 + gain) * normal_speed * nx
                vz[mask] -= (1 + gain) * normal_speed * nz
                source[mask] = label
    return landing, source, opening / rays


def counted_flux(result, low, high, label=None):
    """Flux relative to G0 in a floor window, from the ray count."""
    landing, source, spacing = result
    chosen = (landing > low) & (landing < high)
    if label is not None:
        chosen &= source == label
    return np.count_nonzero(chosen) * spacing / (high - low)


def strip_width(tilt, depth):
    return depth * np.tan(tilt) / np.cos(2 * tilt)


# Main law: uniform strip, its edge, and the direct flux, at several tilts.
largest_error = 0.0
for degrees in (2, 5, 15, 25, 40):
    tilt = np.radians(degrees)
    width = strip_width(tilt, 1.0)
    result = trace(tilt, 1.0, 3 * width)
    for low, high in ((0.05, 0.45), (0.55, 0.95)):
        found = counted_flux(result, low * width, high * width, 1)
        largest_error = max(largest_error, abs(found - np.cos(2 * tilt)))
    edge = np.nanmax(result[0][result[1] == 1])
    assert abs(edge / width - 1) < 3e-4
    assert abs(counted_flux(result, 0.1 * width, 0.9 * width, 0) - 1) < 3e-4
assert largest_error < 3e-4  # finite ray spacing

# Above 45 degrees no once-reflected ion reaches the floor directly.
landing, source, _ = trace(np.radians(50), 1.0, 1.0)
assert np.any(source == 1) and np.all(np.isnan(landing[source == 1]))

# Overlapping strips, then a floor narrower than one strip.
tilt = np.radians(20)
width = strip_width(tilt, 1.0)
overlap = counted_flux(trace(tilt, 1.0, 1.5 * width), 0.6 * width, 0.9 * width)
assert abs(overlap - (1 + 2 * np.cos(2 * tilt))) < 5e-4
narrow = trace(tilt, 1.0, 0.6 * width)
for label in (1, 2):
    found = counted_flux(narrow, 0, 0.6 * width, label)
    assert abs(found - np.cos(2 * tilt)) < 3e-4
from_left = narrow[0][narrow[1] == 1]
assert abs(np.mean(np.isfinite(from_left)) - 0.6) < 3e-4

# Parallel beams that are not vertical.
tilt = np.radians(10)
for beam_degrees in (-4, 3, 8):
    beam = np.radians(beam_degrees)
    result = trace(tilt, 1.0, 2.0, slope=np.tan(beam))
    reach = np.tan(2 * tilt + beam) - np.tan(tilt)
    found = counted_flux(result, 0.1 * reach, 0.9 * reach, 1)
    assert abs(found - np.cos(2 * tilt + beam) / np.cos(beam)) < 5e-4

# Worked example: rough typical values for a silicon isolation trench.
depth, floor, taper_degrees = 400.0, 200.0, 5.0
ion_energy, current_mA_cm2 = 300.0, 1.0
a = np.radians(taper_degrees)
w = strip_width(a, depth)
factor = np.cos(2 * a)
incident_flux = current_mA_cm2 * 1e-3 / const.e
example = trace(a, depth, floor)
traced_added = counted_flux(example, 0.05 * w, 0.95 * w, 1)
traced_total = counted_flux(example, 0.05 * w, 0.95 * w)
assert abs(traced_added - factor) < 5e-4
assert abs(traced_total - 1 - factor) < 5e-4
assert 2 * w < floor

# Transverse ion temperature: Gaussian spread of the sideways slope.
transverse_temperature = 0.05
spread = np.sqrt(transverse_temperature / (2 * ion_energy))


def blurred_flux(x):
    lowest = np.tan(np.arctan(x / depth + np.tan(a)) - 2 * a)
    start = max(lowest, -8 * spread)
    if start >= 8 * spread:
        return 0.0

    def integrand(u):
        beam = np.arctan(u)
        return (norm.pdf(u, scale=spread)
                * np.cos(2 * a + beam) / np.cos(beam))
    return quad(integrand, start, 8 * spread, epsabs=1e-10)[0]


def window_mean(low, high):
    points = low + (high - low) * (np.arange(40) + 0.5) / 40
    return np.mean([blurred_flux(x) for x in points])


slopes = spread * norm.ppf((np.arange(201) + 0.5) / 201)
windows = ((0.0, 0.5 * w), (0.9 * w, 1.1 * w))
traced_windows = np.zeros(2)
for slope in slopes:
    result = trace(a, depth, floor, slope=slope, rays=8000)
    traced_windows += [counted_flux(result, lo, hi, 1) for lo, hi in windows]
traced_windows /= len(slopes)
formula_windows = np.array([window_mean(lo, hi) for lo, hi in windows])
assert np.all(abs(traced_windows - formula_windows) < 4e-3)  # ray spacing
assert abs(formula_windows[0] - factor) < 2e-3
x90 = brentq(lambda x: blurred_flux(x) - 0.9 * factor, 0, 2 * w)
x10 = brentq(lambda x: blurred_flux(x) - 0.1 * factor, 0, 2 * w)

# Image attraction up to neutralization; the neutral keeps the gained energy.
permittivity, neutral_distance = 11.7, 0.3
image_constant = (const.e / (16 * np.pi * const.epsilon_0) * 1e9
                  * (permittivity - 1) / (permittivity + 1))
image_energy = image_constant / neutral_distance
normal_energy = ion_energy * np.sin(a) ** 2
tangential_speed = np.sqrt(ion_energy) * np.cos(a)
exit_angle = np.arctan(np.sqrt(normal_energy + image_energy)
                       / tangential_speed)


def reaches_neutral_distance(time, state):
    return state[0] - neutral_distance


reaches_neutral_distance.terminal = True
# Speeds are scaled so that speed squared is energy in eV.
path = solve_ivp(lambda time, s: [s[1], -image_constant / (2 * s[0] ** 2)],
                 (0, 5000), [3000.0, -np.sqrt(normal_energy)],
                 events=reaches_neutral_distance, rtol=1e-9, atol=1e-10)
assert len(path.t_events[0]) == 1
integrated_angle = np.arctan(-path.y_events[0][0][1] / tangential_speed)
assert abs(integrated_angle / exit_angle - 1) < 1e-3  # finite start distance
image_factor = np.tan(a) / (np.tan(a + exit_angle) - np.tan(a))
image_width = depth * (np.tan(a + exit_angle) - np.tan(a))
image_trace = trace(a, depth, floor, gain=np.tan(exit_angle) / np.tan(a))
found = counted_flux(image_trace, 0.05 * image_width, 0.95 * image_width, 1)
assert abs(found - image_factor) < 5e-4

# A facet error turns the reflected ray by twice the error.
facet_degrees = 1.0
facet = np.radians(facet_degrees)
normal = np.array([np.cos(a + facet), np.sin(a + facet)])
down = np.array([0.0, -1.0])
reflected = down - 2 * np.dot(down, normal) * normal
facet_shift = depth / 2 * (-reflected[0] / reflected[1] - np.tan(2 * a))
expected = depth / 2 * (np.tan(2 * a + 2 * facet) - np.tan(2 * a))
assert abs(facet_shift - expected) < 1e-9

# Energy loss if one argon-silicon collision makes the whole deflection.
argon_mass, silicon_mass = 39.95, 28.085
mass_ratio = silicon_mass / argon_mass
speed_ratio = ((np.cos(2 * a) + np.sqrt(mass_ratio**2 - np.sin(2 * a)**2))
               / (1 + mass_ratio))
energy_loss = 1 - speed_ratio**2
recoil = (1 + speed_ratio**2 - 2 * speed_ratio * np.cos(2 * a)) / mass_ratio
assert abs(energy_loss - recoil) < 1e-12

# Gas collisions inside the trench.
pressure_mTorr, gas_temperature, cross_section = 10.0, 300.0, 1e-18
gas_density = (pressure_mTorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * cross_section)
collision_probability = -np.expm1(-depth * 1e-9 / free_path)

print(f"Largest error of traced factor, 2 to 40 deg: {largest_error:.1e}")
print(f"Trench depth: {depth:.0f} nm")
print(f"Floor width: {floor:.0f} nm")
print(f"Wall tilt a: {taper_degrees:.1f} deg")
print(f"Reflected ray from vertical, 2a: {2 * taper_degrees:.1f} deg")
print(f"tan(a): {np.tan(a):.5f}")
print(f"Wall width seen from above: {depth * np.tan(a):.2f} nm")
print(f"Strip width w: {w:.2f} nm")
print(f"Added flux / incident flux, cos(2a): {factor:.4f}")
print(f"Added flux / incident flux, traced: {traced_added:.4f}")
print(f"Total flux / incident flux, formula: {1 + factor:.4f}")
print(f"Total flux / incident flux, traced: {traced_total:.4f}")
print(f"Ion current density: {current_mA_cm2:.1f} mA/cm2")
print(f"Incident flux: {incident_flux:.3e} cm^-2 s^-1")
print(f"Added flux: {incident_flux * factor:.3e} cm^-2 s^-1")
print(f"Total strip flux: {incident_flux * (1 + factor):.3e} cm^-2 s^-1")
print(f"Ion energy: {ion_energy:.0f} eV")
print(f"Transverse ion temperature: {transverse_temperature:.2f} eV")
print(f"Rms incidence angle: {np.degrees(np.arctan(spread)):.2f} deg")
print(f"Added factor with spread, inner half: {formula_windows[0]:.4f}")
print(f"Same, traced: {traced_windows[0]:.4f}")
print(f"Added factor with spread, at x = w: {blurred_flux(w):.3f}")
print(f"Edge blur, 90 to 10 percent: {x10 - x90:.1f} nm")
print(f"Normal energy at wall: {normal_energy:.2f} eV")
print(f"Relative permittivity of silicon: {permittivity:.1f}")
print(f"Neutralization distance (rough): {neutral_distance:.1f} nm")
print(f"Image energy gained: {image_energy:.2f} eV")
print(f"Exit angle to wall with image: {np.degrees(exit_angle):.2f} deg")
print(f"Added factor with image: {image_factor:.3f}")
print(f"Strip width, full image gain, straight path: {image_width:.1f} nm")
print(f"Change of added flux by image: {100*(image_factor/factor-1):.1f} %")
print(f"Facet error: {facet_degrees:.1f} deg")
print(f"Landing shift from mid-depth by facet: {facet_shift:.1f} nm")
print(f"Energy loss, single binary collision: {100 * energy_loss:.1f} %")
print(f"Gas pressure: {pressure_mTorr:.0f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Collision cross section (rough): {cross_section * 1e4:.0e} cm2")
print(f"Ion mean free path: {free_path * 1e3:.1f} mm")
print(f"Collision probability over depth: {collision_probability:.1e}")
print("checks complete")
```

Running it gives:

```
Largest error of traced factor, 2 to 40 deg: 5.4e-05
Trench depth: 400 nm
Floor width: 200 nm
Wall tilt a: 5.0 deg
Reflected ray from vertical, 2a: 10.0 deg
tan(a): 0.08749
Wall width seen from above: 35.00 nm
Strip width w: 35.54 nm
Added flux / incident flux, cos(2a): 0.9848
Added flux / incident flux, traced: 0.9848
Total flux / incident flux, formula: 1.9848
Total flux / incident flux, traced: 1.9848
Ion current density: 1.0 mA/cm2
Incident flux: 6.242e+15 cm^-2 s^-1
Added flux: 6.147e+15 cm^-2 s^-1
Total strip flux: 1.239e+16 cm^-2 s^-1
Ion energy: 300 eV
Transverse ion temperature: 0.05 eV
Rms incidence angle: 0.52 deg
Added factor with spread, inner half: 0.9848
Same, traced: 0.9847
Added factor with spread, at x = w: 0.492
Edge blur, 90 to 10 percent: 9.7 nm
Normal energy at wall: 2.28 eV
Relative permittivity of silicon: 11.7
Neutralization distance (rough): 0.3 nm
Image energy gained: 1.01 eV
Exit angle to wall with image: 6.00 deg
Added factor with image: 0.818
Strip width, full image gain, straight path: 42.8 nm
Change of added flux by image: -16.9 %
Facet error: 1.0 deg
Landing shift from mid-depth by facet: 7.2 nm
Energy loss, single binary collision: 4.3 %
Gas pressure: 10 mTorr
Gas temperature: 300 K
Collision cross section (rough): 1e-14 cm2
Ion mean free path: 3.1 mm
Collision probability over depth: 1.3e-04
checks complete
```
